# Rotating-Compensator Ellipsometer: Harmonic Signals and the Sign of Delta: verification in Python

```python
"""Rotating-compensator ellipsometer: polarizer, sample, compensator, analyzer.

Result under test: with the compensator fast axis at azimuth C, the signal is
  I = a0 + a2 cos2C + b2 sin2C + a4 cos4C + b4 sin4C,
  a2 = -S3 sin(ret) sin(2A)/2,   b2 = S3 sin(ret) cos(2A)/2,
  a4 = sin^2(ret/2) (S1 cos2A - S2 sin2A)/2,
  b4 = sin^2(ret/2) (S1 sin2A + S2 cos2A)/2,
so the 4C part gives cos(Delta), the 2C part gives sin(Delta), and both
together give Delta with its sign.
Symbols: A analyzer azimuth, ret retardance, S0..S3 Stokes parameters of the
reflected light with S2 + i S3 = 2 Ep conj(Es), fields Re[E exp(i w t)],
rho = rp/rs = tan(Psi) exp(i Delta). Azimuths run from p towards s.
Signals are relative to the irradiance leaving the polarizer.
"""
import numpy as np

DEG = np.pi / 180
TURN = 2 * np.pi * np.arange(64) / 64


def detector_signal(ep, es, ana, ret, comp, slow_amp=1.0):
    """Time average of the squared real field behind the analyzer."""
    wt = 2 * np.pi * np.arange(12)[:, None] / 12

    def real_field(e, phase):
        return np.real(e * np.exp(1j * phase))

    fast = (real_field(ep, wt) * np.cos(comp)
            + real_field(es, wt) * np.sin(comp))
    slow = (-real_field(ep, wt - ret) * np.sin(comp)
            + real_field(es, wt - ret) * np.cos(comp))
    out = np.cos(ana - comp) * fast + slow_amp * np.sin(ana - comp) * slow
    return 2 * np.mean(out**2, axis=0)


def harmonics(signal, comp):
    """Fourier coefficients a0, a2, b2, a4, b4 by quadrature over one turn."""
    return np.array([np.mean(signal)]
                    + [2 * np.mean(signal * f(n * comp))
                       for n in (2, 4) for f in (np.cos, np.sin)])


def stokes(ep, es):
    z = 2 * ep * np.conj(es)
    return np.array([abs(ep)**2 + abs(es)**2, abs(ep)**2 - abs(es)**2,
                     z.real, z.imag])


def derived_harmonics(s, ana, ret):
    c, d = np.cos(2 * ana), np.sin(2 * ana)
    h = np.sin(ret / 2)**2
    return 0.5 * np.array([s[0] + (1 - h) * (s[1] * c + s[2] * d),
                           -s[3] * np.sin(ret) * d, s[3] * np.sin(ret) * c,
                           h * (s[1] * c - s[2] * d),
                           h * (s[1] * d + s[2] * c)])


def recover(coef, pol, ana, ret):
    """Stokes parameters and rho from the measured coefficients."""
    a0, a2, b2, a4, b4 = coef
    c, d = np.cos(2 * ana), np.sin(2 * ana)
    h = np.sin(ret / 2)**2
    s1 = 2 * (a4 * c + b4 * d) / h
    s2 = 2 * (b4 * c - a4 * d) / h
    s3 = 2 * (b2 * c - a2 * d) / np.sin(ret)
    s0 = 2 * a0 - (1 - h) * (s1 * c + s2 * d)
    return np.array([s0, s1, s2, s3]), np.tan(pol) * (s2 + 1j * s3) / (s0 - s1)


# ---- harmonic formulas and inversion on random samples and settings
rng = np.random.default_rng(4)
worst_harm = worst_rho = 0.0
for _ in range(200):
    pol = rng.choice([-1, 1]) * rng.uniform(10, 80) * DEG
    ana = rng.uniform(-90, 90) * DEG
    ret = rng.choice([-1, 1]) * rng.uniform(20, 160) * DEG
    psi, delta = rng.uniform(5, 85) * DEG, rng.uniform(-175, 175) * DEG
    rho = np.tan(psi) * np.exp(1j * delta)
    ep, es = rho * np.cos(pol), np.sin(pol) + 0j
    sig = detector_signal(ep, es, ana, ret, TURN)
    co = harmonics(sig, TURN)
    scale = stokes(ep, es)[0]
    worst_harm = max(worst_harm, np.max(np.abs(
        co - derived_harmonics(stokes(ep, es), ana, ret))) / scale)
    rebuilt = (co[0] + co[1] * np.cos(2 * TURN) + co[2] * np.sin(2 * TURN)
               + co[3] * np.cos(4 * TURN) + co[4] * np.sin(4 * TURN))
    assert np.allclose(rebuilt, sig, atol=1e-11 * scale)  # no other harmonic
    worst_rho = max(worst_rho, abs(recover(co, pol, ana, ret)[1] / rho - 1))
    # Delta -> -Delta reverses only the second harmonic
    mirror = harmonics(detector_signal(np.conj(ep), es, ana, ret, TURN), TURN)
    assert np.allclose(mirror, co * np.array([1, -1, -1, 1, 1]),
                       atol=1e-11 * scale)
    # Delta -> 180 deg - Delta keeps the second harmonic, changes the fourth
    supp = harmonics(detector_signal(-np.conj(ep), es, ana, ret, TURN), TURN)
    assert np.allclose(supp[1:3], co[1:3], atol=1e-11 * scale)
    if abs(np.cos(delta)) > 0.01:
        assert np.max(np.abs(supp[3:] - co[3:])) > 1e-6 * scale
    # a half-wave compensator has no second harmonic
    half = harmonics(detector_signal(ep, es, ana, np.pi, TURN), TURN)
    assert np.max(np.abs(half[1:3])) < 1e-11 * scale
    # straight-through linear light cannot tell the fast from the slow axis
    line = (np.cos(pol) + 0j, np.sin(pol) + 0j)
    assert np.allclose(detector_signal(*line, ana, ret, TURN),
                       detector_signal(*line, ana, ret, TURN + np.pi / 2),
                       atol=1e-12)
assert worst_harm < 1e-11
assert worst_rho < 1e-8

# ---- example: AlN film on c-plane sapphire, rough typical indices
lam, phi, d_film = 633.0, 70 * DEG, 60.0             # nm, rad, nm
pol, ana, ret = 20 * DEG, 30 * DEG, 90 * DEG
n_film, n_sub = 2.10, 1.77
air, film, sub = (1.0, 1.0), (n_film, n_film), (n_sub, n_sub)


def normal_waves(media, angle, wave):
    """Normal wavenumbers (in vacuum units) and admittance-like factors.

    A medium is (ordinary, extraordinary index), optic axis along the normal.
    """
    s2 = np.sin(angle)**2
    if wave == "s":
        k = [np.sqrt(no**2 - s2) for no, ne in media]
        return k, k
    k = [no / ne * np.sqrt(ne**2 - s2) for no, ne in media]
    return k, [kj / no**2 for kj, (no, ne) in zip(k, media)]


def reflect(media, thick, angle, wave):
    """Airy formula applied from the substrate upwards."""
    k, q = normal_waves(media, angle, wave)
    r = (q[-2] - q[-1]) / (q[-2] + q[-1])
    for j in range(len(thick) - 1, -1, -1):
        x = np.exp(-4j * np.pi * k[j + 1] * thick[j] / lam)
        rj = (q[j] - q[j + 1]) / (q[j] + q[j + 1])
        r = (rj + r * x) / (1 + rj * r * x)
    return r


def reflect_by_matching(media, thickness, angle, wave):
    """Solve the four boundary conditions of one film directly."""
    k, q = normal_waves(media, angle, wave)
    e = np.exp(-2j * np.pi * k[1] * thickness / lam)
    m = np.array([[1, -1, -1, 0], [-q[0], -q[1], q[1], 0],
                  [0, e, 1 / e, -1], [0, q[1] * e, -q[1] / e, -q[2]]])
    return np.linalg.solve(m, np.array([-1, -q[0], 0, 0], complex))[0]


def sample(thickness):
    return [reflect([air, film, sub], [thickness], phi, w) for w in "ps"]


for test_d in (17.0, 60.0, 131.0):
    for w, r in zip("ps", sample(test_d)):
        assert abs(r - reflect_by_matching([air, film, sub], test_d,
                                           phi, w)) < 1e-12

period = lam / (2 * np.sqrt(n_film**2 - np.sin(phi)**2))
d_twin = period - d_film


def thickness_from_rho(rho):
    """Solve the quadratic for the film phase factor X, keep |X| = 1."""
    ap, a_s = [reflect([air, film], [], phi, w) for w in "ps"]
    bp, bs = [reflect([film, sub], [], phi, w) for w in "ps"]
    roots = np.roots([rho * bs * ap * bp - bp * a_s * bs,
                      rho * (bs + a_s * ap * bp) - (bp + ap * a_s * bs),
                      rho * a_s - ap])
    order = np.argsort(np.abs(np.abs(roots) - 1))
    x = roots[order[0]]
    return (-np.angle(x) / (2 * np.pi)) % 1 * period, abs(roots[order[1]])


def measure(rp, rs, comp_error=0.0, ana_error=0.0, ret_error=0.0, slow_amp=1.0):
    """Simulate an imperfect instrument, analyze with nominal settings."""
    sig = detector_signal(rp * np.cos(pol), rs * np.sin(pol), ana + ana_error,
                          ret + ret_error, TURN + comp_error, slow_amp)
    co = harmonics(sig, TURN)
    return (co,) + recover(co, pol, ana, ret)


def angles(rho):
    return np.arctan(abs(rho)) / DEG, np.angle(rho) / DEG


rp, rs = sample(d_film)
co1, st1, rho1 = measure(rp, rs)
co2, st2, rho2 = measure(*sample(d_twin))
psi1, del1 = angles(rho1)
psi2, del2 = angles(rho2)
fit1, other_root = thickness_from_rho(rho1)
fit2, _ = thickness_from_rho(rho2)
assert abs(rho1 - rp / rs) < 1e-11
assert abs(rho2 - np.conj(rho1)) < 1e-11
assert np.allclose(co2, co1 * np.array([1, -1, -1, 1, 1]), atol=1e-12)
assert abs(fit1 - d_film) < 1e-6 and abs(fit2 - d_twin) < 1e-6
assert abs(other_root - 1) > 0.1          # only one thickness per period

# compensator scale wrong by 90 deg: the twin thickness is reported
_, _, rho_bad = measure(rp, rs, comp_error=np.pi / 2)
fit_bad, _ = thickness_from_rho(rho_bad)
assert abs(rho_bad - np.conj(rho1)) < 1e-11
assert abs(fit_bad - d_twin) < 1e-6
# a 180 deg error is harmless
assert abs(measure(rp, rs, comp_error=np.pi)[2] - rho1) < 1e-11

# ---- neglected effects, as shifts of Delta
fine = 2 * np.pi * (np.arange(640) + 0.5) / 640
binned = detector_signal(rp * np.cos(pol), rs * np.sin(pol), ana, ret,
                         fine).reshape(32, 20).mean(axis=1)
co_bin = harmonics(binned, fine.reshape(32, 20).mean(axis=1))
damp2 = np.hypot(*co_bin[1:3]) / np.hypot(*co1[1:3])
damp4 = np.hypot(*co_bin[3:]) / np.hypot(*co1[3:])


def stack_rho(media, thick, angle=phi):
    return (reflect(media, thick, angle, "p")
            / reflect(media, thick, angle, "s"))


film_bi, sub_bi = (n_film, n_film + 0.04), (n_sub, n_sub - 0.008)
rough = (1.55, 1.55)
effects = {
    "retardance +1 deg": measure(rp, rs, ret_error=DEG)[2],
    "analyzer +0.1 deg": measure(rp, rs, ana_error=0.1 * DEG)[2],
    "compensator +0.1 deg": measure(rp, rs, comp_error=0.1 * DEG)[2],
    "slow-axis amplitude -1 %": measure(rp, rs, slow_amp=0.99)[2],
    "32 exposures per turn": recover(co_bin, pol, ana, ret)[1],
    "incidence +0.1 deg": stack_rho([air, film, sub], [d_film],
                                    phi + 0.1 * DEG),
    "AlN ne-no = +0.04": stack_rho([air, film_bi, sub], [d_film]),
    "sapphire ne-no = -0.008": stack_rho([air, film, sub_bi], [d_film]),
    "2 nm rough layer, n = 1.55": stack_rho([air, rough, film, sub],
                                            [2.0, d_film]),
}
shifts = {name: np.angle(r / rho1) / DEG for name, r in effects.items()}
assert all(abs(v) < abs(del1) for v in shifts.values())

# Back face: incoherent beam, relative phase of its p and s parts unknown.
# For lossless layers the double passage has amplitude 1 - |r|^2.
bp, bs = [reflect([sub, air], [], phi, w) for w in "ps"]
loop = abs(rp * rs * bp * bs)
back = ((1 - abs(rp)**2) * (1 - abs(rs)**2) * abs(bp * bs)
        / abs(rp * rs) / (1 - loop))
phase = np.linspace(0, 2 * np.pi, 20001)


def worst_shift(fraction):
    return np.max(np.abs(np.angle(1 + fraction * back
                                  * np.exp(1j * phase)))) / DEG


safe_fraction = np.sin(abs(del1) * DEG) / back
assert worst_shift(1.0) > abs(del1)       # untreated back face can flip sign
assert abs(worst_shift(safe_fraction) - abs(del1)) < 0.01

# ---- output
print(f"largest harmonic error / S0, 200 random cases: {worst_harm:.1e}")
print(f"largest relative error of recovered rho: {worst_rho:.1e}")
print(f"wavelength: {lam:.0f} nm; incidence: {phi/DEG:.0f} deg")
print(f"index AlN: {n_film:.2f}; index sapphire: {n_sub:.2f}")
print(f"P, A, retardance: {pol/DEG:.0f}, {ana/DEG:.0f}, {ret/DEG:.0f} deg")
print(f"thickness period D: {period:.2f} nm")
print(f"film 1 and twin thickness: {d_film:.2f}, {d_twin:.2f} nm")
print(f"film 1 rp: {rp.real:.5f} {rp.imag:+.5f} i")
print(f"film 1 rs: {rs.real:.5f} {rs.imag:+.5f} i")
print(f"film 1 rho: {rho1.real:.5f} {rho1.imag:+.5f} i")
print("signals and Stokes parameters in 1e-3 of incident irradiance:")
for i, name in enumerate(("a0", "a2", "b2", "a4", "b4")):
    print(f"  {name}: film 1 {1e3*co1[i]:.3f}, twin {1e3*co2[i]:.3f}")
for i in range(4):
    print(f"  S{i}: film 1 {1e3*st1[i]:.3f}, twin {1e3*st2[i]:.3f}")
print(f"film 1 Psi, Delta: {psi1:.3f}, {del1:.3f} deg")
print(f"twin Psi, Delta: {psi2:.3f}, {del2:.3f} deg")
print(f"recovered thickness, film 1: {fit1:.2f} nm; twin: {fit2:.2f} nm")
print(f"modulus of rejected root X, film 1: {other_root:.2f}")
print(f"film 1, C wrong by 90 deg: Delta {angles(rho_bad)[1]:.3f} deg")
print(f"film 1, C wrong by 90 deg: thickness {fit_bad:.2f} nm")
print(f"exposure damping, 2nd: {damp2:.4f}; 4th: {damp4:.4f}")
print("shift of Delta for film 1:")
for name, value in shifts.items():
    print(f"  {name}: {value:+.3f} deg")
print(f"back-face / front |S2 + i S3|: {back:.3f}")
print(f"worst Delta shift, untreated back face: {worst_shift(1.0):.1f} deg")
print(f"back-face fraction at which sign is at risk: {safe_fraction:.2f}")
print(f"worst Delta shift, 1 % of back light left: {worst_shift(0.01):.2f} deg")
print("tests ok")
```

Running it gives:

```
largest harmonic error / S0, 200 random cases: 3.9e-16
largest relative error of recovered rho: 1.2e-12
wavelength: 633 nm; incidence: 70 deg
index AlN: 2.10; index sapphire: 1.77
P, A, retardance: 20, 30, 90 deg
thickness period D: 168.53 nm
film 1 and twin thickness: 60.00, 108.53 nm
film 1 rp: -0.07355 +0.04580 i
film 1 rs: -0.72871 -0.04164 i
film 1 rho: 0.09702 -0.06840 i
signals and Stokes parameters in 1e-3 of incident irradiance:
  a0: film 1 34.706, twin 34.706
  a2: film 1 10.142, twin -10.142
  b2: film 1 -5.856, twin 5.856
  a4: film 1 -14.155, twin -14.155
  b4: film 1 -7.904, twin -7.904
  S0: film 1 68.949, twin 68.949
  S1: film 1 -55.691, twin -55.691
  S2: film 1 33.224, twin 33.224
  S3: film 1 -23.423, twin 23.423
film 1 Psi, Delta: 6.770, -35.184 deg
twin Psi, Delta: 6.770, 35.184 deg
recovered thickness, film 1: 60.00 nm; twin: 108.53 nm
modulus of rejected root X, film 1: 14.19
film 1, C wrong by 90 deg: Delta 35.184 deg
film 1, C wrong by 90 deg: thickness 108.53 nm
exposure damping, 2nd: 0.9936; 4th: 0.9746
shift of Delta for film 1:
  retardance +1 deg: +0.470 deg
  analyzer +0.1 deg: -0.158 deg
  compensator +0.1 deg: +0.313 deg
  slow-axis amplitude -1 %: +0.759 deg
  32 exposures per turn: -0.524 deg
  incidence +0.1 deg: +0.842 deg
  AlN ne-no = +0.04: +2.315 deg
  sapphire ne-no = -0.008: +0.584 deg
  2 nm rough layer, n = 1.55: +3.553 deg
back-face / front |S2 + i S3|: 0.773
worst Delta shift, untreated back face: 50.6 deg
back-face fraction at which sign is at risk: 0.75
worst Delta shift, 1 % of back light left: 0.44 deg
tests ok
```
